**Buried amorphous thickness from a Gaussian damage profile**

The program tests the law $w=2s\sqrt{2\ln(\Phi/\Phi_c)}$, where $w$ is the amorphous thickness, $s$ the standard deviation of the damage profile, $\Phi$ the fluence and $\Phi_c$ its threshold. It finds the threshold and the layer edges numerically on a depth grid and asserts that they agree with the formulas below threshold, in the buried regime and after the layer reaches the surface. Further assertions cover the onset, the sensitivity to fluence, the energy outside the layer and the recovery of $s$ and $\Phi_c$ from two thicknesses. The program also tests the contours of a two-hit model, integrates a recovery equation in time and finds the edges of a skewed profile. For the example, the output gives $\Phi_c=9.40\times10^{13}$ cm$^{-2}$ and $w=137$ nm at $\Phi=3.00\times10^{14}$ cm$^{-2}$. The layer reaches the surface at $1.11\times10^{15}$ cm$^{-2}$. At 300 K the recovery estimate ranges from no layer to 127 nm as the assumed barrier rises from 0.85 to 0.95 eV.

## Numerical check

```python
"""
Result under test: a Gaussian damage profile of standard deviation s, centred
at depth x_d, makes a buried amorphous layer of thickness
    w = 2 s sqrt(2 ln(Phi/Phi_c)),   Phi_c = sqrt(2 pi) s E_c / nu,
for Phi_c < Phi < Phi_s = Phi_c exp(x_d^2/(2 s^2)); beyond Phi_s the layer
reaches the surface and w = x_d + s sqrt(2 ln(Phi/Phi_c)).
Phi: fluence; nu: damage energy per ion (area under the full Gaussian);
E_c: energy density at which the crystal counts as amorphous.
Internal units: nm, eV, s, K. A fluence of 1 nm^-2 equals 1e14 cm^-2.
Model parameters are round illustrative values, not a fit to a real implant.
A 100 keV silicon self-implant deposits less damage energy in a broader
profile that is higher at the surface relative to its peak. At the same E_c
its threshold is about twice as high, and Phi_s/Phi_c is roughly 3, not 12.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc
from scipy.stats import pearson3

# ---------------- inputs ----------------
x_d, s = 100.0, 45.0             # nm
nu = 6.0e4                       # eV per ion
E_c = 500.0                      # eV/nm^3
fluence = 3.0                    # nm^-2
flux = 0.01                      # nm^-2 s^-1
atom_density = 50.0              # nm^-3, rough value for silicon
ion_energy = 1.0e5               # eV
T_cold, T_room = 77.0, 300.0     # K
barrier, attempt = 0.90, 1.0e13  # eV, 1/s, recovery model
skewness = 0.3                   # rough size
sputter_yield = 1.0              # atoms per ion, rough size
density_deficit = 0.018          # amorphous against crystal, rough size
chuck_conductance = 5.0e-3       # W/(cm^2 K), rough size
k_eV = constants.k / constants.e
duration = fluence / flux

# ---------------- derived formulas ----------------
phi_c = np.sqrt(2 * np.pi) * s * E_c / nu
phi_s = phi_c * np.exp(x_d**2 / (2 * s**2))


def law(phi, critical=phi_c):
    """Thickness from the derived formula, in all three regimes."""
    if phi <= critical:
        return 0.0
    half = s * np.sqrt(2 * np.log(phi / critical))
    return half + min(half, x_d)


def lifetime(E_a, T):
    return np.exp(E_a / (k_eV * T)) / attempt


def effective_fluence(tau):
    return flux * tau * (-np.expm1(-duration / tau))


# ---------------- profiles and edges from the definition ----------------
line = np.linspace(-400.0, 600.0, 100001)
dx = line[1] - line[0]
shape = np.exp(-0.5 * ((line - x_d) / s)**2)
F_line = nu * shape / (shape.sum() * dx)   # normalized by quadrature
depth, F = line[40000:], F_line[40000:]    # the target begins at depth 0


def edges(z, profile, threshold):
    """Front and back edge of the region where profile >= threshold."""
    inside = np.flatnonzero(profile >= threshold)
    if inside.size == 0:
        return 0.0, 0.0

    def crossing(i):
        part = (threshold - profile[i]) / (profile[i + 1] - profile[i])
        return z[i] + part * (z[i + 1] - z[i])

    front = z[0] if inside[0] == 0 else crossing(inside[0] - 1)
    return front, crossing(inside[-1])


def measured(phi, threshold=E_c):
    front, back = edges(depth, phi * F, threshold)
    return back - front


# Threshold fluence: bisect on whether any depth is amorphous
low, high = 0.0, 10.0
for _ in range(60):
    middle = 0.5 * (low + high)
    if np.any(middle * F >= E_c):
        high = middle
    else:
        low = middle
phi_c_found = high
assert abs(phi_c_found / phi_c - 1) < 1e-6

# Thickness below threshold, while buried, and after reaching the surface
for ratio in (0.9, 1.05, 2.0, 5.0, 10.0, 20.0, 50.0):
    assert abs(measured(ratio * phi_c) - law(ratio * phi_c)) < 1e-3

# Fluence at which the front edge reaches the surface
phi_s_found = brentq(lambda p: p * F[0] - E_c, 0.1, 100.0)
assert abs(phi_s_found / phi_s - 1) < 1e-6
assert edges(depth, 0.98 * phi_s * F, E_c)[0] > 0.1
assert edges(depth, 1.02 * phi_s * F, E_c)[0] < 1e-9

front, back = edges(depth, fluence * F, E_c)
w = back - front
ratio = fluence / phi_c
assert phi_c < fluence < phi_s
assert abs(w - law(fluence)) < 1e-3

# Onset, sensitivity, energy outside the layer, inversion of two thicknesses
onset = measured(1.001 * phi_c) / (2 * s * np.sqrt(2 * 0.001))
assert abs(onset - 1) < 1e-3
step = 0.01
slope = (measured(fluence * np.exp(step))
         - measured(fluence * np.exp(-step))) / (2 * step)
assert abs(slope / (4 * s**2 / w) - 1) < 1e-3
outside = (line < front) | (line > back)
energy_outside = F_line[outside].sum() * dx / nu
assert abs(energy_outside - erfc(np.sqrt(np.log(ratio)))) < 2e-4
w_two, w_six = measured(2.0), measured(6.0)
s_inverted = np.sqrt((w_six**2 - w_two**2) / (8 * np.log(3.0)))
phi_c_inverted = 2.0 * np.exp(-w_two**2 / (8 * s_inverted**2))
assert abs(s_inverted / s - 1) < 1e-4
assert abs(phi_c_inverted / phi_c - 1) < 1e-4


# ---------------- two-hit amorphization: diffuse edges ----------------
def two_hit(y):
    return 1 - np.exp(-y) * (1 + y)


y_half = brentq(lambda y: two_hit(y) - 0.5, 0.1, 10.0)
contour = {}
for level in (0.1, 0.5, 0.9):
    own_critical = brentq(
        lambda p: two_hit(y_half * p * F.max() / E_c) - level, 0.01, 20.0)
    fraction = two_hit(y_half * fluence * F / E_c)
    a, b = edges(depth, fraction, level)
    contour[level] = b - a
    assert abs(contour[level] - law(fluence, own_critical)) < 1e-3
edge_blur = 0.5 * (contour[0.1] - contour[0.9])

# ---------------- first-order recovery during the implant ----------------
tau_room = lifetime(barrier, T_room)
coarse_depth, coarse_F = depth[::50], F[::50]
run = solve_ivp(lambda t, D: flux * coarse_F - D / tau_room,
                (0.0, duration), np.zeros_like(coarse_F),
                rtol=1e-8, atol=1e-8)
a, b = edges(coarse_depth, run.y[:, -1], E_c)
w_room = b - a
assert w_room > 0
# the tolerance covers linear interpolation on the 0.5 nm grid
assert abs(w_room - law(effective_fluence(tau_room))) < 0.02

T_c = barrier / (k_eV * np.log(attempt * phi_c / flux))
tau_c = lifetime(barrier, T_c)
peak = solve_ivp(lambda t, D: flux * F.max() - D / tau_c,
                 (0.0, 30 * tau_c), [0.0], rtol=1e-9, atol=1e-9)
assert abs(peak.y[0, -1] / E_c - 1) < 1e-5


# ---------------- skewed damage profile ----------------
def skewed_edges(gamma):
    profile = nu * pearson3.pdf(depth, gamma, loc=x_d, scale=s)
    return edges(depth, fluence * profile, E_c)


def skew_change(gamma):
    a, b = skewed_edges(gamma)
    return b - a - w


small = 0.02
a, b = skewed_edges(small)
centre_shift = 0.5 * (a + b) - x_d
predicted_shift = s * small / 6 * (2 * np.log(ratio) - 3)
assert abs(centre_shift / predicted_shift - 1) < 0.02
# quadratic law: doubling the skewness multiplies the change by about four
assert 3.7 < skew_change(0.3) / skew_change(0.15) < 4.3
skew_a, skew_b = skewed_edges(skewness)

# ---------------- other neglected effects ----------------
w_hard = measured(fluence, 1.2 * E_c)
w_soft = measured(fluence, 0.8 * E_c)
lost_part = F_line[:40000].sum() * dx / nu
assert abs(lost_part - 0.5 * erfc(x_d / (s * np.sqrt(2)))) < 1e-4
beam_power = flux * 1e14 * ion_energy * constants.e
beam_heating = beam_power / chuck_conductance
sputtered = sputter_yield * fluence / atom_density
swelling = w * (1 / (1 - density_deficit) - 1)

# ---------------- output ----------------
print(f"damage peak depth x_d = {x_d:.0f} nm")
print(f"damage width s = {s:.0f} nm")
print(f"damage energy per ion nu = {nu/1e3:.0f} keV")
print(f"critical energy density E_c = {E_c*1e21:.1e} eV/cm^3")
print(f"E_c per atom = {E_c/atom_density:.1f} eV")
print(f"fluence Phi = {fluence*1e14:.2e} cm^-2")
print(f"flux J = {flux*1e14:.1e} cm^-2 s^-1")
print(f"implant time = {duration:.0f} s")
print(f"peak F per ion = {F.max():.1f} eV/nm")
print(f"peak energy density at Phi = {fluence*F.max():.0f} eV/nm^3")
print(f"Phi_c, formula = {phi_c*1e14:.4e} cm^-2")
print(f"Phi_c, bisection = {phi_c_found*1e14:.4e} cm^-2")
print(f"Phi/Phi_c = {ratio:.4f}")
print(f"ln(Phi/Phi_c) = {np.log(ratio):.4f}")
print(f"front edge = {front:.2f} nm")
print(f"back edge = {back:.2f} nm")
print(f"thickness w, grid = {w:.2f} nm")
print(f"thickness w, formula = {law(fluence):.2f} nm")
print(f"surface-reaching Phi_s = {phi_s*1e14:.3e} cm^-2")
print(f"Phi_s/Phi_c = {phi_s/phi_c:.2f}")
for phi in (0.9, 1.0, 2.0, 6.0, 20.0):
    print(f"w at {phi*1e14:.1e} cm^-2 = {measured(phi):.2f} nm")
print(f"dw/dlnPhi at Phi = {slope:.2f} nm")
print(f"energy outside the layer = {100*energy_outside:.1f} %")
print(f"s from two thicknesses = {s_inverted:.2f} nm")
print(f"Phi_c from them = {phi_c_inverted*1e14:.3e} cm^-2")
print(f"w if E_c is 20 % higher = {w_hard:.1f} nm")
print(f"w if E_c is 20 % lower = {w_soft:.1f} nm")
for level in (0.1, 0.5, 0.9):
    print(f"two-hit w at fraction {level:.1f} = {contour[level]:.1f} nm")
print(f"two-hit 10-90 % edge width = {edge_blur:.1f} nm")
print(f"recovery attempt rate = {attempt:.0e} 1/s")
cold_loss = duration / lifetime(barrier, T_cold)
print(f"time/lifetime at {T_cold:.0f} K, {barrier:.2f} eV = {cold_loss:.0e}")
for E_a in (barrier - 0.05, barrier, barrier + 0.05):
    tau = lifetime(E_a, T_room)
    phi_eff = effective_fluence(tau)
    print(f"{T_room:.0f} K, {E_a:.2f} eV: lifetime = {tau:.1f} s")
    print(f"  Phi_eff = {phi_eff*1e14:.2e} cm^-2, w = {law(phi_eff):.1f} nm")
print(f"w from rate equation, {barrier:.2f} eV = {w_room:.1f} nm")
print(f"limiting T_c, {barrier:.2f} eV = {T_c:.1f} K")
print(f"skewness {skewness:.1f}: change of w = {skew_change(skewness):.2f} nm")
print(f"  shift of centre = {0.5*(skew_a+skew_b)-x_d:.2f} nm")
print(f"Gaussian part outside target = {100*lost_part:.2f} %")
print(f"beam power = {1e3*beam_power:.1f} mW/cm^2")
print(f"chuck conductance = {1e3*chuck_conductance:.1f} mW/(cm^2 K)")
print(f"beam heating = {beam_heating:.1f} K")
print(f"sputtered depth, yield {sputter_yield:.0f} = {sputtered:.2f} nm")
print(f"swelling, density -{100*density_deficit:.1f} % = {swelling:.1f} nm")
print("all tests passed")
```

Running it gives:

```
damage peak depth x_d = 100 nm
damage width s = 45 nm
damage energy per ion nu = 60 keV
critical energy density E_c = 5.0e+23 eV/cm^3
E_c per atom = 10.0 eV
fluence Phi = 3.00e+14 cm^-2
flux J = 1.0e+12 cm^-2 s^-1
implant time = 300 s
peak F per ion = 531.9 eV/nm
peak energy density at Phi = 1596 eV/nm^3
Phi_c, formula = 9.3999e+13 cm^-2
Phi_c, bisection = 9.3999e+13 cm^-2
Phi/Phi_c = 3.1915
ln(Phi/Phi_c) = 1.1605
front edge = 31.44 nm
back edge = 168.56 nm
thickness w, grid = 137.11 nm
thickness w, formula = 137.11 nm
surface-reaching Phi_s = 1.110e+15 cm^-2
Phi_s/Phi_c = 11.81
w at 9.0e+13 cm^-2 = 0.00 nm
w at 1.0e+14 cm^-2 = 31.66 nm
w at 2.0e+14 cm^-2 = 110.60 nm
w at 6.0e+14 cm^-2 = 173.29 nm
w at 2.0e+15 cm^-2 = 211.28 nm
dw/dlnPhi at Phi = 59.08 nm
energy outside the layer = 12.8 %
s from two thicknesses = 45.00 nm
Phi_c from them = 9.400e+13 cm^-2
w if E_c is 20 % higher = 125.9 nm
w if E_c is 20 % lower = 149.7 nm
two-hit w at fraction 0.1 = 193.4 nm
two-hit w at fraction 0.5 = 137.1 nm
two-hit w at fraction 0.9 = 72.0 nm
two-hit 10-90 % edge width = 60.7 nm
recovery attempt rate = 1e+13 1/s
time/lifetime at 77 K, 0.90 eV = 4e-44
300 K, 0.85 eV: lifetime = 19.0 s
  Phi_eff = 1.90e+13 cm^-2, w = 0.0 nm
300 K, 0.90 eV: lifetime = 131.6 s
  Phi_eff = 1.18e+14 cm^-2, w = 60.9 nm
300 K, 0.95 eV: lifetime = 910.5 s
  Phi_eff = 2.56e+14 cm^-2, w = 127.3 nm
w from rate equation, 0.90 eV = 60.9 nm
limiting T_c, 0.90 eV = 302.9 K
skewness 0.3: change of w = -0.80 nm
  shift of centre = -1.49 nm
Gaussian part outside target = 1.31 %
beam power = 16.0 mW/cm^2
chuck conductance = 5.0 mW/(cm^2 K)
beam heating = 3.2 K
sputtered depth, yield 1 = 0.06 nm
swelling, density -1.8 % = 2.5 nm
all tests passed
```
